**Affine strut network: Young modulus φE_s/6 and Poisson ratio 1/4**

The program tests the stiffness of an isotropic network of long straight struts that resist axial stretching, where φ is the solid fraction and E_s the Young modulus of the strut material. It asserts that sphere quadrature gives E = φE_s/6, ν = 1/4 and a biaxial modulus of 2φE_s/9, and that counting randomly placed segments cut by a plane reproduces the stress within sampling error. It also solves the nodal equilibrium of a periodic truss and asserts the same E along four directions. Sections that vary from line to line leave the relaxed stiffness equal to the affine one. In one random sample each, sections that vary from strut to strut lower E by 3.5 % and cutting 23 % of the struts lowers it by 18.5 %, relative to the affine value for the same struts; these two figures shift from sample to sample. For a silica film with E_s = 70 GPa and φ = 0.10, the output gives E = 1.17 GPa and a thermal mismatch stress of −1.5 MPa. A four-coordinated diamond network of beams with the same φ has an orientation-averaged (Hill) Young modulus of 0.37 GPa, and the program asserts that this Young modulus scales nearly as φ² at low density.

## Numerical verification

```python
# RESULT UNDER TEST
# An isotropic 3D network of long straight struts that deform affinely and
# resist only axial stretching has
#     Young modulus E = phi*Es/6   and   Poisson ratio nu = 1/4.
# phi: solid fraction (strut length times section per volume, phi << 1)
# Es : Young modulus of the strut material;  n: unit vector along a strut
# Voigt order: xx, yy, zz, yz, xz, xy with engineering shear strains.
# Network calculations use Es = 1 and cubic cell edge = 1.
import numpy as np

rng = np.random.default_rng(12)
STRUT_POISSON = 0.17          # rough value for silica, used only for beams


def direction_products(n):
    """Vector b with axial strut strain = b . (Voigt strain)."""
    x, y, z = np.asarray(n).T
    return np.array([x*x, y*y, z*z, y*z, x*z, x*y]).T


def young(stiffness, n):
    b = direction_products(n)
    return 1.0 / (b @ np.linalg.inv(stiffness) @ b)


def mean_axis_young(stiffness):
    return np.mean([young(stiffness, axis) for axis in np.eye(3)])


# ---------- sphere quadrature of the stiffness, per unit phi*Es ----------
nodes_z, weights_z = np.polynomial.legendre.leggauss(40)
azimuth = 2*np.pi*(np.arange(80) + 0.5)/80
zz, aa = np.meshgrid(nodes_z, azimuth, indexing="ij")
rho = np.sqrt(1 - zz**2)
sphere = np.stack([rho*np.cos(aa), rho*np.sin(aa), zz], axis=-1).reshape(-1, 3)
sphere_weight = np.repeat(weights_z/2, 80)/80


def stiffness_from_directions(n, weight):
    b = direction_products(n)
    return (b*weight[:, None]).T @ b


C_iso = stiffness_from_directions(sphere, sphere_weight)
lame = 1/15
C_lame = np.diag([2*lame]*3 + [lame]*3)
C_lame[:3, :3] += lame
assert np.allclose(C_iso, C_lame, atol=1e-12)
S_iso = np.linalg.inv(C_iso)
E_quad = 1/S_iso[2, 2]
nu_quad = -S_iso[0, 2]/S_iso[2, 2]
biaxial_quad = 1/(S_iso[0, 0] + S_iso[0, 1])
thickness_ratio = 2*S_iso[0, 2]/(S_iso[0, 0] + S_iso[0, 1])
assert abs(E_quad - 1/6) < 1e-12 and abs(nu_quad - 1/4) < 1e-12
assert abs(biaxial_quad - 2/9) < 1e-12
assert abs(thickness_ratio + 2/3) < 1e-12
assert abs(C_iso[2, 2] - 1/5) < 1e-12

# ---------- traction by counting random segments cut by a plane ----------
count, seg_length = 400000, 0.5       # unit periodic box, plane z = 0
n_rand = rng.normal(size=(count, 3))
n_rand /= np.linalg.norm(n_rand, axis=1)[:, None]
centre_z = rng.uniform(-0.5, 0.5, count)
cut = np.abs(centre_z) < seg_length*np.abs(n_rand[:, 2])/2
test_strain = np.array([0.5, 0, 1.0, 0, 0.8, 0])
pull = (direction_products(n_rand) @ test_strain)*np.sign(n_rand[:, 2])
traction = (n_rand[cut]*pull[cut, None]).sum(axis=0)/(count*seg_length)
stress = C_lame @ test_strain
assert abs(traction[2] - stress[2]) < 0.003
assert abs(traction[0] - stress[4]) < 0.003
uniaxial_strain = np.array([-nu_quad, -nu_quad, 1, 0, 0, 0])
compressed = np.mean(direction_products(n_rand) @ uniaxial_strain < 0)
assert abs(compressed - 1/np.sqrt(5)) < 0.004


# ---------- periodic strut network with nodal equilibrium ----------
def network_stiffness(node_count, struts, volume, rigid_nodes=False):
    """Return (relaxed stiffness, stiffness with affine nodes).
    struts: (node i, node j, vector from i to j, section area).
    rigid_nodes adds bending, shear and torsion of round beams."""
    size = 6 + 6*node_count           # strain, then shift and rotation
    K = np.zeros((size, size))
    eye = np.eye(3)
    for i, j, vec, area in struts:
        x, y, z = vec
        L = np.linalg.norm(vec)
        n = np.asarray(vec)/L
        rel = np.zeros((3, 18))       # relative displacement of the ends
        rel[:, :6] = [[x, 0, 0, 0, z/2, y/2],
                      [0, y, 0, z/2, 0, x/2],
                      [0, 0, z, y/2, x/2, 0]]
        rel[:, 6:9] = -eye
        rel[:, 12:15] = eye
        axial = n @ rel
        k = area/L*np.outer(axial, axial)
        if rigid_nodes:
            inertia = area**2/(4*np.pi)
            shear_mod = 1/(2*(1 + STRUT_POISSON))
            f = 12*inertia/(0.9*shear_mod*area*L**2)
            cross = np.array([[0, -n[2], n[1]],
                              [n[2], 0, -n[0]],
                              [-n[1], n[0], 0]])
            across = eye - np.outer(n, n)
            chord = cross @ rel/L
            end_i, end_j = -chord.copy(), -chord.copy()
            end_i[:, 9:12] += across
            end_j[:, 15:18] += across
            k += inertia/L/(1 + f)*(
                (4 + f)*(end_i.T @ end_i + end_j.T @ end_j)
                + (2 - f)*(end_i.T @ end_j + end_j.T @ end_i))
            twist = np.zeros(18)
            twist[9:12], twist[15:18] = -n, n
            k += shear_mod*2*inertia/L*np.outer(twist, twist)
        idx = np.concatenate([np.arange(6), 6 + 6*i + np.arange(6),
                              6 + 6*j + np.arange(6)])
        np.add.at(K, (idx[:, None], idx[None, :]), k)
    affine = K[:6, :6]/volume
    inner = np.linalg.pinv(K[6:, 6:], rcond=1e-10, hermitian=True)
    relaxed = affine - K[:6, 6:] @ inner @ K[6:, :6]/volume
    return relaxed, affine


STEPS = [(2, 0, 0), (0, 2, 0), (0, 0, 2),
         (1, 1, 1), (1, 1, -1), (1, -1, 1), (-1, 1, 1)]


def section(step, phi):
    """Sections giving 0.4 of the solid to cube axes, 0.6 to diagonals."""
    return 0.4*phi/6 if 2 in step else 0.6*phi/(4*np.sqrt(3))


def line_truss(m, phi, mode="equal"):
    """Body-centred nodes in m*m*m cells; all strut lines run straight on."""
    period = 2*m
    points = [(x, y, z) for x in range(period) for y in range(period)
              for z in range(period) if x % 2 == y % 2 == z % 2]
    index = {p: q for q, p in enumerate(points)}
    line_factor, struts = {}, []
    for p in points:
        for step in STEPS:
            orbit = [tuple((p[c] + t*step[c]) % period for c in range(3))
                     for t in range(period)]
            factor = 1.0
            if mode == "by line":
                key = (step, min(orbit))
                if key not in line_factor:
                    line_factor[key] = rng.uniform(0.5, 1.5)
                factor = line_factor[key]
            elif mode == "by strut":
                factor = rng.uniform(0.5, 1.5)
            elif mode == "cut" and rng.random() < 0.2:
                continue
            struts.append((index[p], index[orbit[1]],
                           np.array(step)/2, factor*section(step, phi)))
    return len(points), struts, float(m**3)


# ---------- example input: porous silica film, rough typical values ------
Es = 70.0                    # GPa
phi = 0.10
cell_nm = 20.0
alpha_silica, alpha_silicon = 0.5e-6, 3.0e-6     # 1/K
cooling = 375.0              # K

C_truss, _ = network_stiffness(*line_truss(1, phi))
trial_axes = [(1, 0, 0), (1, 1, 0), (1, 1, 1), (1, 2, 3)]
truss_E = [young(C_truss, np.array(v)/np.linalg.norm(v)) for v in trial_axes]
assert np.allclose(truss_E, phi/6, rtol=1e-9)
S_truss = np.linalg.inv(C_truss)
truss_nu = -S_truss[0, 1]/S_truss[0, 0]
assert abs(truss_nu - 0.25) < 1e-9

relaxed, affine = network_stiffness(*line_truss(3, phi, "by line"))
assert np.allclose(relaxed, affine, atol=1e-10*phi)
line_ratio = mean_axis_young(relaxed)/mean_axis_young(affine)
relaxed, affine = network_stiffness(*line_truss(3, phi, "by strut"))
strut_ratio = mean_axis_young(relaxed)/mean_axis_young(affine)
assert strut_ratio < 0.99
cut_network = line_truss(3, phi, "cut")
relaxed, affine = network_stiffness(*cut_network)
cut_ratio = mean_axis_young(relaxed)/mean_axis_young(affine)
cut_share = 1 - len(cut_network[1])/(54*7)
assert cut_ratio < 0.95


# ---------- neglected effects for the example ----------
def bending_excess(fraction):
    C, _ = network_stiffness(*line_truss(1, fraction), rigid_nodes=True)
    return mean_axis_young(C)/(fraction/6) - 1


excess = bending_excess(phi)
assert 0 < excess < 0.05
assert abs(excess/bending_excess(phi/10)/10 - 1) < 0.1   # linear in phi


def diamond_young(fraction):
    """Orientation-averaged (Hill) modulus of a four-coordinated frame."""
    vectors = np.array([[1, 1, 1], [1, -1, -1], [-1, 1, -1], [-1, -1, 1]])/4
    area = fraction*0.25/(4*np.sqrt(3)/4)
    struts = [(0, 1, v, area) for v in vectors]
    C, _ = network_stiffness(2, struts, 0.25, rigid_nodes=True)
    bulk = (C[0, 0] + 2*C[0, 1])/3
    d, c44 = C[0, 0] - C[0, 1], C[3, 3]
    shear = ((d + 3*c44)/5 + 5*d*c44/(4*c44 + 3*d))/2
    return 9*bulk*shear/(3*bulk + shear)


E_diamond = diamond_young(phi)
exponent = np.log2(diamond_young(0.002)/diamond_young(0.001))
assert abs(exponent - 2) < 0.05
assert E_diamond < phi/6

sample = rng.random((300000, 3))
corners = [np.array([x, y, z]) for x in (0, 1) for y in (0, 1) for z in (0, 1)]
multiplicity = np.zeros(len(sample))
for step in STEPS:
    n = np.array(step)/np.linalg.norm(step)
    radius_sq = section(step, phi)/np.pi
    inside = np.zeros(len(sample), bool)
    for node in corners + [np.full(3, 0.5)]:
        offset = sample - node
        inside |= (offset**2).sum(axis=1) - (offset @ n)**2 < radius_sq
    multiplicity += inside
counted_phi = multiplicity.mean()
union_phi = np.mean(multiplicity > 0)
assert abs(counted_phi - phi) < 0.004        # sampling error
assert union_phi < phi

shrink = 0.9
flattened = sphere*np.array([1, 1, shrink])
flattened /= np.linalg.norm(flattened, axis=1)[:, None]
C_flat = stiffness_from_directions(flattened, sphere_weight)
flat_x = young(C_flat, np.array([1, 0, 0]))/E_quad
flat_z = young(C_flat, np.array([0, 0, 1]))/E_quad
assert flat_z < 1 < flat_x

mismatch = (alpha_silica - alpha_silicon)*cooling
film_stress = biaxial_quad*phi*Es*1e3*mismatch           # MPa
radius_axis = np.sqrt(section((2, 0, 0), phi)/np.pi)
radius_diag = np.sqrt(section((1, 1, 1), phi)/np.pi)
euler_strain = np.pi**2*radius_axis**2/4                 # pinned, length 1
assert euler_strain > abs(mismatch)

# ---------- output ----------
print(f"mean nz^4 by quadrature: {C_iso[2, 2]:.6f}")
print(f"mean nx^2 nz^2 by quadrature: {C_iso[0, 2]:.6f}")
print(f"E/(phi Es) by quadrature: {E_quad:.6f}")
print(f"Poisson ratio by quadrature: {nu_quad:.6f}")
print(f"biaxial modulus/(phi Es): {biaxial_quad:.6f}")
print(f"thickness strain/in-plane strain: {thickness_ratio:.6f}")
print(f"plane count, normal stress/(phi Es): {traction[2]:.4f}")
print(f"tensor law, normal stress/(phi Es): {stress[2]:.4f}")
print(f"plane count, shear stress/(phi Es): {traction[0]:.4f}")
print(f"tensor law, shear stress/(phi Es): {stress[4]:.4f}")
print(f"share of struts compressed, sampled: {compressed:.4f}")
print(f"share of struts compressed, formula: {1/np.sqrt(5):.4f}")
print(f"truss E/(phi Es), lowest of 4 axes: {min(truss_E)/phi:.6f}")
print(f"truss E/(phi Es), highest of 4 axes: {max(truss_E)/phi:.6f}")
print(f"truss Poisson ratio: {truss_nu:.6f}")
print(f"relaxed/affine E, sections random by line: {line_ratio:.6f}")
print(f"relaxed/affine E, sections random by strut: {strut_ratio:.4f}")
print(f"share of struts cut: {cut_share:.3f}")
print(f"relaxed/affine E after cutting: {cut_ratio:.3f}")
print(f"input strut modulus: {Es:.1f} GPa")
print(f"input solid fraction: {phi:.2f}")
print(f"input cell edge: {cell_nm:.1f} nm")
print(f"input silica expansion: {alpha_silica*1e6:.1f} ppm/K")
print(f"input silicon expansion: {alpha_silicon*1e6:.1f} ppm/K")
print(f"input cooling: {cooling:.0f} K")
print(f"film Lame constants, both: {C_iso[3, 3]*phi*Es:.4f} GPa")
print(f"film Young modulus: {E_quad*phi*Es:.4f} GPa")
print(f"film confined modulus: {C_iso[2, 2]*phi*Es:.4f} GPa")
print(f"film biaxial modulus: {biaxial_quad*phi*Es:.4f} GPa")
print(f"in-plane mismatch strain: {mismatch:.3e}")
print(f"thickness strain from mismatch: {thickness_ratio*mismatch:.3e}")
print(f"film stress: {film_stress:.3f} MPa")
print(f"axis strut diameter: {2*radius_axis*cell_nm:.2f} nm")
print(f"diagonal strut diameter: {2*radius_diag*cell_nm:.2f} nm")
print(f"Euler strain of axis strut: {euler_strain:.3e}")
print(f"Euler strain/mismatch strain: {euler_strain/abs(mismatch):.2f}")
print(f"rigid-node bending raises cube-axis E by: {100*excess:.2f} %")
print(f"counted solid fraction, sampled: {counted_phi:.4f}")
print(f"solid fraction without double count: {union_phi:.4f}")
print(f"thickness after shrinkage/before: {shrink:.2f}")
print(f"shrunk film, in-plane E/isotropic E: {flat_x:.3f}")
print(f"shrunk film, vertical E/isotropic E: {flat_z:.3f}")
print(f"diamond beam network E: {E_diamond*Es:.4f} GPa")
print(f"affine E/diamond E: {phi/6/E_diamond:.2f}")
print(f"diamond low-density exponent of phi: {exponent:.3f}")
print("no test failed")
```

Printed output:

```
mean nz^4 by quadrature: 0.200000
mean nx^2 nz^2 by quadrature: 0.066667
E/(phi Es) by quadrature: 0.166667
Poisson ratio by quadrature: 0.250000
biaxial modulus/(phi Es): 0.222222
thickness strain/in-plane strain: -0.666667
plane count, normal stress/(phi Es): 0.2324
tensor law, normal stress/(phi Es): 0.2333
plane count, shear stress/(phi Es): 0.0531
tensor law, shear stress/(phi Es): 0.0533
share of struts compressed, sampled: 0.4470
share of struts compressed, formula: 0.4472
truss E/(phi Es), lowest of 4 axes: 0.166667
truss E/(phi Es), highest of 4 axes: 0.166667
truss Poisson ratio: 0.250000
relaxed/affine E, sections random by line: 1.000000
relaxed/affine E, sections random by strut: 0.9650
share of struts cut: 0.233
relaxed/affine E after cutting: 0.815
input strut modulus: 70.0 GPa
input solid fraction: 0.10
input cell edge: 20.0 nm
input silica expansion: 0.5 ppm/K
input silicon expansion: 3.0 ppm/K
input cooling: 375 K
film Lame constants, both: 0.4667 GPa
film Young modulus: 1.1667 GPa
film confined modulus: 1.4000 GPa
film biaxial modulus: 1.5556 GPa
in-plane mismatch strain: -9.375e-04
thickness strain from mismatch: 6.250e-04
film stress: -1.458 MPa
axis strut diameter: 1.84 nm
diagonal strut diameter: 2.10 nm
Euler strain of axis strut: 5.236e-03
Euler strain/mismatch strain: 5.59
rigid-node bending raises cube-axis E by: 1.34 %
counted solid fraction, sampled: 0.0998
solid fraction without double count: 0.0876
thickness after shrinkage/before: 0.90
shrunk film, in-plane E/isotropic E: 1.060
shrunk film, vertical E/isotropic E: 0.884
diamond beam network E: 0.3686 GPa
affine E/diamond E: 3.16
diamond low-density exponent of phi: 1.995
no test failed
```
